# Steady-State Emission and Surface Composition of a Sputtered Binary Target: verification in Python

```python
"""
Result under test: a binary target with bulk A fraction x, eroded to a steady
state, emits A and B in the bulk ratio x/(1-x), while its surface ratio is
    c/(1-c) = x/(1-x) * b/a.
Symbols: c = A fraction of the outermost layer; a, b = component yields of A
and B (atoms per ion divided by surface fraction); N = atoms per area in one
layer; dose = ion fluence divided by N (ions per surface site);
m = atoms exchanged per ion between neighbouring layers by mixing.
"""
import numpy as np
from scipy.constants import elementary_charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

x = 0.60
a, b = 2.0, 0.80
N = 1.5e19
atomic_density = 6.0e28
current_density = 1.0

# Derived formulas for constant component yields
rate = a * (1 - x) + b * x
c_steady = x * b / rate
ratio_bulk = x / (1 - x)
ratio_surface = ratio_bulk * b / a
yield_initial = a * x + b * (1 - x)
yield_steady = 1 / (x / a + (1 - x) / b)


def surface_formula(dose):
    return c_steady + (x - c_steady) * np.exp(-rate * dose)


# Random simulation: columns of atoms, each exposed atom survives a random dose
rng = np.random.default_rng(12345)
columns, depth = 40000, 80
is_A = rng.random((columns, depth)) < x
survival = rng.exponential(1.0, (columns, depth)) / np.where(is_A, a, b)
departure = np.cumsum(survival, axis=1)
end_dose, half_dose, early_dose = 20.0, 10.0, 0.5
assert departure[:, -1].min() > end_dose  # no column is used up


def simulated_surface(dose):
    removed = (departure <= dose).sum(axis=1)
    return is_A[np.arange(columns), removed].mean()


late = (departure > half_dose) & (departure <= end_dose)
sim_emitted_fraction = is_A[late].mean()
sim_yield = late.sum() / (columns * (end_dose - half_dose))
sim_surface = simulated_surface(end_dose)
sim_early = simulated_surface(early_dose)
gone = departure <= end_dose
sim_excess = ((is_A & gone).sum() - x * gone.sum()) / columns
# Tolerances are at least about three to four statistical standard errors
assert abs(sim_emitted_fraction - x) < 0.004
assert abs(sim_surface - c_steady) < 0.010
assert abs(sim_early - surface_formula(early_dose)) < 0.010
assert abs(sim_yield - yield_steady) < 0.010
assert abs(sim_excess - (x - c_steady)) < 0.050


# Many-layer atom balance in the frame of the receding surface
def erode(yield_A, yield_B, m, top_start, doses, layers=60):
    def change(dose, c):
        out_A = yield_A(c[0]) * c[0]
        total = out_A + yield_B(c[0]) * (1 - c[0])
        below = np.append(c[1:], x)
        upward = total * below + m * (below - c)  # net A flow into each layer from below
        lost = np.append(out_A, upward[:-1])
        return upward - lost
    start = np.full(layers, x)
    start[0] = top_start
    run = solve_ivp(change, (0, doses[-1]), start, method="LSODA",
                    t_eval=doses, rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y


def const_A(c):
    return a


def const_B(c):
    return b


doses = np.linspace(0, 300, 30001)
plain = erode(const_A, const_B, 0.0, x, doses)
assert np.max(np.abs(plain[0] - surface_formula(doses))) < 1e-6
assert np.max(np.abs(plain[1:] - x)) < 1e-8  # only the top layer is altered

m = 2.0
mixed = erode(const_A, const_B, m, x, doses)
profile = mixed[:, -1]
decay = m / (yield_steady + m)
predicted = x + (c_steady - x) * decay ** np.arange(len(profile))
assert np.max(np.abs(profile - predicted)) < 1e-6
mixed_A, mixed_B = a * profile[0], b * (1 - profile[0])
assert abs(mixed_A / mixed_B - ratio_bulk) < 1e-5


def settling_dose(top):
    close = np.abs(top - c_steady) < 0.01 * (x - c_steady)
    return doses[np.argmax(close)]


settle_plain = settling_dose(plain[0])
settle_mixed = settling_dose(mixed[0])
assert settle_mixed > settle_plain
assert yield_steady < yield_initial


# Component yields that depend on the surface composition
def var_A(c):
    return 2.0 * (1 - 0.3 * c)


def var_B(c):
    return 0.80 * (1 + 0.5 * c)


c_var = brentq(lambda c: c * var_A(c) * (1 - x) - x * (1 - c) * var_B(c), 0, 1)
short = np.linspace(0, 60, 61)
for top_start in (0.05, 0.95):
    end = erode(var_A, var_B, 0.0, top_start, short, layers=3)[0, -1]
    assert abs(end - c_var) < 1e-6
    emitted = var_A(end) * end / (var_B(end) * (1 - end))
    assert abs(emitted - ratio_bulk) < 1e-5
ratio_var = c_var / (1 - c_var)
ratio_wrong = ratio_bulk * var_B(x) / var_A(x)
assert abs(ratio_wrong - ratio_var) > 0.02
grid = np.linspace(0.001, 0.999, 999)
slope = np.gradient(np.log(var_A(grid) / var_B(grid)), grid)
assert slope.min() > -4  # sufficient condition for a single steady state

# Dimensional results of the worked example
ion_flux = current_density / elementary_charge
fluence_relax = N / rate
time_relax = fluence_relax / ion_flux
speed = ion_flux * yield_steady / atomic_density

print(f"bulk A fraction x = {x:.2f}")
print(f"component yields a, b = {a:.2f}, {b:.2f} atoms/ion")
print(f"layer density N = {N:.2e} m^-2")
print(f"atomic density = {atomic_density:.2e} m^-3")
print(f"layer thickness N/n = {N / atomic_density * 1e9:.3f} nm")
print(f"ion current density = {current_density:.2f} A/m^2")
print(f"ion flux = {ion_flux:.3e} m^-2 s^-1")
print(f"bulk ratio A/B = {ratio_bulk:.4f}")
print(f"initial emitted ratio A/B = {ratio_bulk * a / b:.4f}")
print(f"steady surface ratio A/B = {ratio_surface:.4f}")
print(f"steady surface A fraction = {c_steady:.4f}")
print(f"steady partial yield of A = {a * c_steady:.4f} atoms/ion")
print(f"steady partial yield of B = {b * (1 - c_steady):.4f} atoms/ion")
print(f"initial total yield = {yield_initial:.4f} atoms/ion")
print(f"steady total yield = {yield_steady:.4f} atoms/ion")
print(f"a(1-x)+bx = {rate:.4f} atoms/ion")
print(f"relaxation fluence = {fluence_relax:.3e} m^-2")
print(f"relaxation time = {time_relax:.3f} s")
print(f"steady recession speed = {speed * 1e9:.4f} nm/s")
print(f"excess A emitted = {x - c_steady:.4f} layers")
print(f"excess A emitted = {N * (x - c_steady):.3e} m^-2")
print("transient: ions per site, surface A fraction, emitted A/B")
for dose in (0.0, 0.5, 1.0, 2.0, 4.0):
    top = plain[0, np.argmin(np.abs(doses - dose))]
    print(f"  {dose:.1f}  {top:.4f}  {a * top / (b * (1 - top)):.4f}")
print(f"simulation: number of columns = {columns}")
print(f"simulation: late emitted A fraction = {sim_emitted_fraction:.4f}")
print(f"simulation: late surface A fraction = {sim_surface:.4f}")
print(f"simulation: surface A fraction at 0.5 ions/site = {sim_early:.4f}")
print(f"simulation: late total yield = {sim_yield:.4f} atoms/ion")
print(f"simulation: excess A emitted = {sim_excess:.4f} layers")
print(f"mixing m = {m:.2f} atoms/ion")
print(f"mixing: decay factor per layer = {decay:.4f}")
print("mixing: A fraction, layers 1-4 =",
      " ".join(f"{value:.4f}" for value in profile[:4]))
print(f"mixing: steady emitted ratio A/B = {mixed_A / mixed_B:.4f}")
print(f"dose to 1% of initial deviation, m=0: {settle_plain:.2f} ions/site")
print(f"dose to 1% of initial deviation, mixed: {settle_mixed:.2f} ions/site")
print("variable yields: a = 2.0(1-0.3c), b = 0.80(1+0.5c) atoms/ion")
print(f"variable yields: steady surface A fraction = {c_var:.4f}")
print(f"variable yields: a, b there = {var_A(c_var):.4f}, "
      f"{var_B(c_var):.4f} atoms/ion")
print(f"variable yields: steady surface ratio A/B = {ratio_var:.4f}")
print(f"variable yields: ratio from bulk-point yields = {ratio_wrong:.4f}")
print("tests ok")
```

It prints:

```
bulk A fraction x = 0.60
component yields a, b = 2.00, 0.80 atoms/ion
layer density N = 1.50e+19 m^-2
atomic density = 6.00e+28 m^-3
layer thickness N/n = 0.250 nm
ion current density = 1.00 A/m^2
ion flux = 6.242e+18 m^-2 s^-1
bulk ratio A/B = 1.5000
initial emitted ratio A/B = 3.7500
steady surface ratio A/B = 0.6000
steady surface A fraction = 0.3750
steady partial yield of A = 0.7500 atoms/ion
steady partial yield of B = 0.5000 atoms/ion
initial total yield = 1.5200 atoms/ion
steady total yield = 1.2500 atoms/ion
a(1-x)+bx = 1.2800 atoms/ion
relaxation fluence = 1.172e+19 m^-2
relaxation time = 1.878 s
steady recession speed = 0.1300 nm/s
excess A emitted = 0.2250 layers
excess A emitted = 3.375e+18 m^-2
transient: ions per site, surface A fraction, emitted A/B
  0.0  0.6000  3.7500
  0.5  0.4936  2.4372
  1.0  0.4376  1.9449
  2.0  0.3924  1.6145
  4.0  0.3763  1.5086
simulation: number of columns = 40000
simulation: late emitted A fraction = 0.5992
simulation: late surface A fraction = 0.3720
simulation: surface A fraction at 0.5 ions/site = 0.4913
simulation: late total yield = 1.2454 atoms/ion
simulation: excess A emitted = 0.2138 layers
mixing m = 2.00 atoms/ion
mixing: decay factor per layer = 0.6154
mixing: A fraction, layers 1-4 = 0.3750 0.4615 0.5148 0.5476
mixing: steady emitted ratio A/B = 1.5000
dose to 1% of initial deviation, m=0: 3.60 ions/site
dose to 1% of initial deviation, mixed: 15.26 ions/site
variable yields: a = 2.0(1-0.3c), b = 0.80(1+0.5c) atoms/ion
variable yields: steady surface A fraction = 0.4615
variable yields: a, b there = 1.7231, 0.9846 atoms/ion
variable yields: steady surface ratio A/B = 0.8571
variable yields: ratio from bulk-point yields = 0.9512
tests ok
```
